# Dislocation-free top zone of an equilibrium linearly graded buffer: verification in Python

```python
"""
Result under test: a film with misfit g*z (z = height above the substrate) that
holds equilibrium misfit dislocations of constant line energy lam keeps a
dislocation-free top zone of thickness w = sqrt(2*lam/(M*be*g)).
 g   misfit gradient (1/nm)        M   biaxial modulus (GPa)
 be  in-plane edge component (nm)  b   Burgers vector length (nm)
 lam line energy (GPa nm^2)        h   film thickness (nm)
 A   prefactor in the logarithmic line energy A*(ln(depth/b)+1)
 K = A/(M*be) (nm);  s = sqrt(be/g), mean dislocation spacing (nm)
Two equal orthogonal dislocation arrays are present; energy density is M*strain^2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

# ---------- inputs: rough typical values for SiGe on Si(001) ----------
C11, C12, C44 = 160.0, 62.0, 77.0       # GPa
a_si, a_ge = 0.543, 0.566               # nm
ge_per_um, ge_top = 0.10, 0.30          # Ge fraction per micrometre, final fraction
cutoff = 200.0                          # nm, fixed outer cutoff of the line energy
full_misfit = (a_ge - a_si) / a_si
g = full_misfit * ge_per_um / 1000.0
h = 1000.0 * ge_top / ge_per_um
b = a_si / np.sqrt(2.0)
be = b / 2.0
M = C11 + C12 - 2.0 * C12**2 / C11
mu = (C11 - C12 + 3.0 * C44) / 5.0      # isotropic (Voigt) average
bulk = (C11 + 2.0 * C12) / 3.0
nu = (3.0 * bulk - 2.0 * mu) / (2.0 * (3.0 * bulk + mu))
M_iso = 2.0 * mu * (1.0 + nu) / (1.0 - nu)
A = mu * b**2 * (1.0 - nu * np.cos(np.pi / 3)**2) / (4.0 * np.pi * (1.0 - nu))
lam = A * (np.log(cutoff / b) + 1.0)
K = A / (M * be)
to_ev = 1e-18 / constants.e             # GPa nm^3 to eV


def zone(gradient, line_energy=lam, modulus=M):
    return np.sqrt(2.0 * line_energy / (modulus * be * gradient))


def zone_log(gradient):
    return brentq(lambda x: x**2 - 2.0 * K / gradient * np.log(x / b), 10.0, 1e5)


w = zone(g)
s = np.sqrt(be / g)

# ---------- test: biaxial energy density with free normal strain ----------
e0 = 1.0
relaxed = minimize_scalar(lambda ez: 0.5 * C11 * (2 * e0**2 + ez**2)
                          + C12 * (e0**2 + 2 * e0 * ez)).fun
assert abs(relaxed / (M * e0**2) - 1.0) < 1e-8


# ---------- test: field of an edge dislocation under a free surface ----------
# Unit mu*b/(2 pi (1-nu)); sign chosen so that material above is pulled in tension.
def half_space_stress(x, depth, d):
    up, im = d - depth, d + depth
    r2, i2 = x**2 + up**2, x**2 + im**2
    zc = x + 1j * im
    load = 2.0 * d * (1.0 / zc**2).real
    slope = 2.0 * d * (-2j / zc**3).real
    sxx = up * (3*x**2 + up**2) / r2**2 + im * (3*x**2 + im**2) / i2**2
    syy = -up * (x**2 - up**2) / r2**2 - im * (x**2 - im**2) / i2**2
    return sxx + load + depth * slope, syy + load - depth * slope


for x in (0.0, 0.4, 1.7):
    assert abs(half_space_stress(x, 0.0, 1.0)[1]) < 1e-12
row = {}
for depth in (0.4, 1.8):
    total = 2.0 * quad(lambda x: half_space_stress(x, depth, 1.0)[0], 0, np.inf,
                       limit=300)[0]
    # divide by the plane-strain stress 2 mu/(1-nu) times b: expected strain relief
    row[depth] = total / (4.0 * np.pi)
assert abs(row[0.4] - 1.0) < 1e-6 and abs(row[1.8]) < 1e-6


def cut_work(d, core=0.01):
    return 0.5 * quad(lambda t: half_space_stress(0.0, t, d)[0], 0, d - core,
                      limit=300)[0]


log_slope = (cut_work(4.0) - cut_work(1.0)) / np.log(4.0)
assert abs(log_slope - 0.5) < 0.005     # finite core radius shifts it slightly


# ---------- numerical minimum of the layer energy ----------
# The relieved misfit u(z) must be non-negative and non-decreasing. Completing the
# square turns the energy into a monotone least-squares fit, solved by pooling.
def minimum(gradient, thickness, depth_energy, dz=0.5):
    n = int(round(thickness / dz))
    misfit = gradient * (np.arange(n) + 0.5) * dz
    node_depth = thickness - np.arange(n) * dz
    cost = depth_energy(node_depth) / (M * be)
    target = misfit - (cost - np.append(cost[1:], 0.0)) / dz
    sums, counts = [], []
    for value in target:
        total, count = value, 1
        while sums and sums[-1] / counts[-1] > total / count:
            total += sums.pop()
            count += counts.pop()
        sums.append(total)
        counts.append(count)
    u = np.repeat(np.array(sums) / np.array(counts), counts)
    u = np.maximum(u, 0.0)
    steps = np.flatnonzero(np.diff(u, prepend=0.0) > 1e-13)
    free = thickness - steps[-1] * dz if len(steps) else thickness
    return free, misfit - u, u


def constant_energy(d):
    return np.full_like(d, lam)


def surface_energy(d):
    return A * (np.log(d / b) + 1.0)


dz = 0.5
w_num, strain, relieved = minimum(g, h, constant_energy)
mid_depth = h - (np.arange(len(strain)) + 0.5) * dz
assert abs(w_num - w) < 2 * dz
assert np.max(np.abs(strain[mid_depth > w + 2 * dz])) < 2 * g * dz
assert abs(strain[-1] / (g * w) - 1.0) < 0.01
assert abs(minimum(g, 2 * h, constant_energy)[0] - w_num) < 2 * dz
assert np.max(minimum(g, round(0.97 * w), constant_energy)[2]) == 0.0
assert np.max(minimum(g, round(1.03 * w), constant_energy)[2]) > 0.0
factors = np.array([0.3, 1.0, 3.0, 10.0])
found = np.array([minimum(g * q, h, constant_energy)[0] for q in factors])
exponent = np.polyfit(np.log(factors), np.log(found), 1)[0]
assert abs(exponent + 0.5) < 0.006      # grid step limits the accuracy

# ---------- line energy that grows with depth ----------
w_log = zone_log(g)
w_log_num, strain_log, _ = minimum(g, h, surface_energy)
assert abs(w_log_num - w_log) < 3 * dz
i_deep = int(np.argmin(np.abs(mid_depth - 1000.0)))
assert abs(strain_log[i_deep] * mid_depth[i_deep] / K - 1.0) < 0.01
L = np.log(w_log / b)
exponent_log = -L / (2.0 * L - 1.0)
exponent_log_num = np.log(minimum(2 * g, h, surface_energy)[0]
                          / minimum(g / 2, h, surface_energy)[0]) / np.log(4.0)
assert abs(exponent_log_num - exponent_log) < 0.006

# ---------- discrete sheets, each relieving misfit g*s ----------
# Lengths in units of s, strain in units of g*s.
sheet_cost = 2.0 * lam / (M * be * g * s**2)


def sheet_energy(positions, thickness):
    edges = np.concatenate(([0.0], np.sort(positions), [thickness]))
    k = np.arange(len(edges) - 1)
    strain_part = np.sum((edges[1:] - k)**3 - (edges[:-1] - k)**3) / 3.0
    return strain_part + sheet_cost * len(positions)


def best_sheets(count, thickness):
    return minimize(sheet_energy, np.arange(count) + 0.3, args=(thickness,),
                    method="BFGS")


h_entry = brentq(lambda t: best_sheets(4, t).fun - best_sheets(3, t).fun, 4.2, 7.0)
sheets_after = np.sort(best_sheets(4, h_entry).x)
sheets_before = np.sort(best_sheets(3, h_entry).x)
assert np.max(np.abs(sheets_after - (np.arange(4) + 0.5))) < 1e-3
entry_depth = (h_entry - sheets_after[-1]) * s
depth_before = (h_entry - sheets_before[-1]) * s
assert abs(entry_depth / w - 1.0) < 1e-3
assert abs(depth_before / (w + s) - 1.0) < 1e-3

# ---------- sizes of neglected effects (rough inputs) ----------
lam_s = A * (np.log(s / b) + 1.0)
w_s = zone(g, lam_s)
w_iso = zone(g, lam, M_iso)
T_growth, T_low, T_room = 1073.0, 873.0, 300.0     # K
d_alpha = 3e-6                                     # 1/K, Ge minus Si
thermal = ge_top * d_alpha * (T_growth - T_room)
growth_rate = 1.0                                  # nm/s
threads_cm2 = 1e5                                  # threading lines per cm^2
v_need = 2.0 * g * growth_rate / (threads_cm2 * 1e-14 * be)   # nm/s
Q, T_ref, v_ref, stress_ref = 2.2, 823.0, 1000.0, 0.5  # eV, K, nm/s, GPa
kB = constants.k / constants.e


def excess_strain(T):
    speed = v_ref * np.exp(-Q / kB * (1.0 / T - 1.0 / T_ref))
    return stress_ref * v_need / speed / M


print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"lattice constants Si, Ge = {a_si:.3f}, {a_ge:.3f} nm")
print(f"full Ge/Si misfit = {100*full_misfit:.2f} %")
print(f"grading = {100*ge_per_um:.0f} % Ge per um, to {100*ge_top:.0f} % Ge")
print(f"film thickness h = {h:.0f} nm")
print(f"misfit gradient g = {g:.3e} 1/nm")
print(f"Burgers length b = {b:.4f} nm, edge part be = {be:.4f} nm")
print(f"biaxial modulus M = {M:.1f} GPa")
print(f"average shear modulus = {mu:.1f} GPa, Poisson ratio = {nu:.3f}")
print(f"line-energy prefactor A = {A*to_ev:.2f} eV/nm")
print(f"fixed cutoff = {cutoff:.0f} nm")
print(f"line energy lam = {lam*to_ev:.1f} eV/nm = {lam:.3f} GPa nm^2")
print(f"length lam/(M be) = {lam/(M*be):.4f} nm, K = {K:.5f} nm")
print(f"row relief above, below = {row[0.4]:.6f}, {abs(row[1.8]):.6f} (b/spacing)")
print(f"log slope of cut work = {log_slope:.4f} (field units; ideal 1/2)")
print(f"free zone w, formula = {w:.1f} nm")
print(f"free zone w, numerical minimum = {w_num:.1f} nm (grid {dz} nm)")
print(f"surface strain g w = {100*g*w:.4f} %, numerical {100*strain[-1]:.4f} %")
print(f"misfit at film top g h = {100*g*h:.3f} %")
print(f"relieved misfit at top, numerical = {100*relieved[-1]:.3f} %")
print(f"dislocation density per array g/be = {g/be*1e14:.3e} 1/cm^2")
print(f"fitted exponent, constant lam = {exponent:.4f}")
for percent in (5, 10, 20, 50):
    gi = full_misfit * percent / 1e5
    print(f"{percent} % Ge/um: w = {zone(gi):.1f} nm, "
          f"with depth-dependent energy {zone_log(gi):.1f} nm")
print(f"depth-dependent energy: w = {w_log:.1f} nm, numerical {w_log_num:.1f} nm")
print(f"its ln(w/b) = {L:.3f}")
print(f"its exponent = {exponent_log:.4f}, numerical {exponent_log_num:.4f}")
print(f"its strain at 1000 nm depth = {100*strain_log[i_deep]:.5f} %")
print(f"mean dislocation spacing s = {s:.1f} nm, w/s = {w/s:.3f}")
print(f"new sheet enters at depth = {entry_depth:.1f} nm")
print(f"top sheet depth just before a complete sheet enters = {depth_before:.1f} nm")
print(f"w with cutoff set to s = {w_s:.1f} nm")
print(f"isotropic modulus = {M_iso:.1f} GPa, giving w = {w_iso:.1f} nm")
print(f"thermal expansion difference Ge-Si = {d_alpha:.1e} 1/K")
print(f"growth, low growth, room T = {T_growth:.0f}, {T_low:.0f}, {T_room:.0f} K")
print(f"tensile thermal strain at top on cooling = {100*thermal:.4f} %")
print(f"thermal strain / surface strain = {thermal/(g*w):.2f}")
print(f"growth rate = {growth_rate:.1f} nm/s, threads = {threads_cm2:.0e} 1/cm^2")
print(f"glide speed needed = {v_need/1000:.1f} um/s")
print(f"assumed mobility law, linear in biaxial stress: {v_ref/1000:.0f} um/s at {stress_ref} GPa, {T_ref:.0f} K; "
      f"barrier {Q} eV")
print(f"excess strain needed at {T_growth:.0f} K = {100*excess_strain(T_growth):.4f} %")
print(f"excess strain needed at {T_low:.0f} K = {100*excess_strain(T_low):.3f} %")
print("done: every assertion held")
```

Output:

```
C11, C12, C44 = 160, 62, 77 GPa
lattice constants Si, Ge = 0.543, 0.566 nm
full Ge/Si misfit = 4.24 %
grading = 10 % Ge per um, to 30 % Ge
film thickness h = 3000 nm
misfit gradient g = 4.236e-06 1/nm
Burgers length b = 0.3840 nm, edge part be = 0.1920 nm
biaxial modulus M = 173.9 GPa
average shear modulus = 65.8 GPa, Poisson ratio = 0.218
line-energy prefactor A = 5.82 eV/nm
fixed cutoff = 200 nm
line energy lam = 42.3 eV/nm = 6.771 GPa nm^2
length lam/(M be) = 0.2027 nm, K = 0.02794 nm
row relief above, below = 1.000000, 0.000000 (b/spacing)
log slope of cut work = 0.5014 (field units; ideal 1/2)
free zone w, formula = 309.4 nm
free zone w, numerical minimum = 309.5 nm (grid 0.5 nm)
surface strain g w = 0.1311 %, numerical 0.1310 %
misfit at film top g h = 1.271 %
relieved misfit at top, numerical = 1.140 %
dislocation density per array g/be = 2.206e+09 1/cm^2
fitted exponent, constant lam = -0.4997
5 % Ge/um: w = 437.6 nm, with depth-dependent energy 430.5 nm
10 % Ge/um: w = 309.4 nm, with depth-dependent energy 296.2 nm
20 % Ge/um: w = 218.8 nm, with depth-dependent energy 203.4 nm
50 % Ge/um: w = 138.4 nm, with depth-dependent energy 123.4 nm
depth-dependent energy: w = 296.2 nm, numerical 296.0 nm
its ln(w/b) = 6.648
its exponent = -0.5407, numerical -0.5405
its strain at 1000 nm depth = 0.00279 %
mean dislocation spacing s = 212.9 nm, w/s = 1.453
new sheet enters at depth = 309.4 nm
top sheet depth just before a complete sheet enters = 522.3 nm
w with cutoff set to s = 310.7 nm
isotropic modulus = 204.9 GPa, giving w = 285.1 nm
thermal expansion difference Ge-Si = 3.0e-06 1/K
growth, low growth, room T = 1073, 873, 300 K
tensile thermal strain at top on cooling = 0.0696 %
thermal strain / surface strain = 0.53
growth rate = 1.0 nm/s, threads = 1e+05 1/cm^2
glide speed needed = 44.1 um/s
assumed mobility law, linear in biaxial stress: 1 um/s at 0.5 GPa, 823 K; barrier 2.2 eV
excess strain needed at 1073 K = 0.0092 %
excess strain needed at 873 K = 2.146 %
done: every assertion held
```
